APPENDIX. SHEAR STRAIN AND THE [001] VALLEYS OF SILICON: TWO-BAND THEORY AT THE X POINT

1. Result

Along the [001] axis of the diamond structure, two conduction bands meet at the zone-boundary point X. Let k₀ be the distance from X to the unstrained valley minimum and m_l the unstrained longitudinal mass. Let a shear strain couple the two bands at X by a matrix element D, and define

η = |D| m_l/(ħ²k₀²).

For η < 1 the following statements hold:

(a) the minimum lies at the distance k₀ √(1 − η²) from X;
(b) its energy, relative to the mean energy of the two states at X, is lower by η²ħ²k₀²/(2m_l) than without the coupling;
(c) the longitudinal mass at the minimum is m_l/(1 − η²).

2. Premises and conventions

The axes x, y, z are the cubic axes [100], [010], [001], and a is the cubic lattice constant. The wavevector along z is written 2π/a + q, so q = 0 is the X point. Since 4π/a along z is a reciprocal lattice vector, the points 2π/a + q and −2π/a + q are equivalent. The valley on the positive z axis therefore lies at q = −k₀ and the valley on the negative z axis at q = +k₀.

P1. Spin is left out. The one-electron Hamiltonian is then real, and complex conjugation, written K, commutes with it.

P2. The strain is homogeneous. In coordinates that deform with the lattice it adds the operator Σ ε_ij V_ij, summed over i and j, to the Hamiltonian. The V_ij are real, have the period of the unstrained lattice and transform as a second-rank tensor. They include the relative displacement of the two sublattices that the strain induces.

P3. The strain components are tensor components, ε_xy = ½(∂u_x/∂y + ∂u_y/∂x), where u is the displacement. The strain satisfies ε_xx = ε_yy and ε_yz = ε_zx = 0. Section 8 derives these relations for stress along [110].

P4. Two conduction states at X are retained. Terms up to q² are kept in the unstrained bands, and terms of first order in strain are kept at q = 0. Products of strain and q are omitted, as are the second-order effects of strain through other bands.

P5. The unstrained lower band has a minimum at a nonzero distance k₀ from X, with positive mass m_l.

P6. The curvatures of the lower band in the directions transverse to z are positive at the minimum found below.

3. The unstrained bands near X

The diamond structure has a screw operation S: a rotation by 90° about z, combined with a translation whose z component is a/4. Four successive applications give a translation by a along z, because the transverse parts of the translation cancel over a full turn. A Bloch state on the z axis with wavevector k acquires the factor exp(−ika) under this translation. Its eigenvalue λ under S thus obeys λ⁴ = exp(−ika), and λ equals exp(−ika/4) times a fourth root of unity.

Let the first retained state, ψ₁, have the root s = +1. At X, where k = 2π/a, its eigenvalue is λ₁ = exp(−iπ/2) = −i. Now define ψ₂ = Kψ₁. The operation S is a real coordinate transformation, so it commutes with K, and

Sψ₂ = K(Sψ₁) = K(−iψ₁) = +iψ₂.

Thus λ₂ = +i = −λ₁. The states have different eigenvalues under S and are orthogonal. Conjugation turns the wavevector 2π/a into −2π/a, which is equivalent to 2π/a, so ψ₂ is also a state at X. Since K commutes with the Hamiltonian, ψ₂ has the same energy as ψ₁. This is the twofold degeneracy at X; call its energy E_X.

Away from X, the functions exp(iqz)ψ₁ and exp(iqz)ψ₂ acquire a common additional factor exp(−iqa/4) under S. The ratio of their eigenvalues remains −1. The unstrained Hamiltonian commutes with S and cannot mix them, so each belongs to its own band, E₁(q) or E₂(q).

Conjugation takes exp(iqz)ψ₁ into exp(−iqz)ψ₂. Consequently

E₁(q) = E₂(−q).

To second order in q, this relation fixes the form

E₁(q) = E_X + βq + γq²,
E₂(q) = E_X − βq + γq².

Number the states so that β ≥ 0. By P5 the lower band has positive curvature, so γ > 0. For q > 0 the lower band is E₂. Completing the square gives

E₂(q) = E_X − β²/(4γ) + γ[q − β/(2γ)]².

The minimum is at q = β/(2γ), which must equal k₀, and the second derivative 2γ must equal ħ²/m_l. Hence

γ = ħ²/(2m_l),  β = 2γk₀ = ħ²k₀/m_l.

The two coefficients are now expressed by the two parameters of the unstrained valley. Its minimum energy is E_X − ħ²k₀²/(2m_l).

4. The form of the strain coupling

Under the rotation in S, x goes to y and y goes to −x. The product xy changes sign, whereas x² + y² and z² do not. By P2 the operators obey

S V_xy S⁻¹ = −V_xy,
S(V_xx + V_yy)S⁻¹ = V_xx + V_yy,
S V_zz S⁻¹ = V_zz.

Take the shear operator first. Since S is unitary, its matrix elements satisfy

⟨ψ_i|V_xy|ψ_j⟩ = λ_i* λ_j ⟨ψ_i|S V_xy S⁻¹|ψ_j⟩ = −λ_i* λ_j ⟨ψ_i|V_xy|ψ_j⟩.

For i = j the product λ_i*λ_j is 1, so the element equals its own negative and vanishes. For i ≠ j the product is −1, and the relation permits a nonzero element. Shear therefore enters the two-state problem off the diagonal. Write this element, including the strain, as

D = Ξ_s ε_xy,

where Ξ_s is a deformation potential for the tensor component ε_xy. The equal contributions of V_xy and V_yx are both included in Ξ_s.

For the normal strains the sign is reversed:

⟨ψ_i|V|ψ_j⟩ = λ_i* λ_j ⟨ψ_i|V|ψ_j⟩,

where V stands for V_xx + V_yy or V_zz. For i ≠ j this forces the element to vanish. The two diagonal elements are equal because ψ₂ is the conjugate of ψ₁ and V is real. Normal strain thus shifts both states by the same energy. From here on E_X includes this common shift.

The element D may carry a phase, D = |D|exp(iφ). Replacing ψ₂ by exp(−iφ)ψ₂ turns the off-diagonal element into |D| and leaves the diagonal elements unchanged. The two-band Hamiltonian is therefore

H(q) = E_X + ħ²q²/(2m_l) + (ħ²k₀q/m_l)σ_z + |D|σ_x,

where σ_z and σ_x are Pauli matrices in the space of the two states, and the first two terms multiply the unit matrix.

5. Eigenvalues and the minimum

Introduce the energy scale and the reduced variables

E₀ = ħ²k₀²/m_l,  κ = q/k₀,  W = (E − E_X)/E₀.

With η = |D|/E₀, the matrix (H − E_X)/E₀ has diagonal elements κ²/2 + κ and κ²/2 − κ, and off-diagonal elements η. Its characteristic equation is

(κ²/2 + κ − W)(κ²/2 − κ − W) − η² = 0,

or, after multiplication of the brackets,

(W − κ²/2)² = κ² + η².

The two bands are

W±(κ) = κ²/2 ± r,  r = √(κ² + η²).

In the lower band, replace κ² by r² − η² and complete the square in r:

W₋ = (r² − η²)/2 − r
   = −(1 + η²)/2 + (r − 1)²/2.

The last term is a square and cannot be negative. The lower band thus obeys W₋ ≥ −(1 + η²)/2, and equality requires r = 1, that is

κ² = 1 − η².

For η < 1 this has the two real solutions κ = ±κ*, with κ* = √(1 − η²). They are the absolute minima of the lower band along the axis. In the original variable,

q_min = ±k₀ √(1 − η²).

This proves statement (a). Both valleys move toward X, by the distance k₀[1 − √(1 − η²)] each.

The energy at the minima is

E_min = E_X − (1 + η²)E₀/2.

At D = 0 it is E_X − E₀/2, in agreement with Section 3. The coupling lowers the minimum, at fixed E_X, by

ΔE = η²E₀/2 = η²ħ²k₀²/(2m_l) = D²m_l/(2ħ²k₀²),

where D² stands for |D|². This proves statement (b).

6. The longitudinal mass

The first derivative of the lower band is

dW₋/dκ = κ − κ/r.

Since dr/dκ = κ/r, the second derivative is

d²W₋/dκ² = 1 − 1/r + κ²/r³ = 1 − (r² − κ²)/r³ = 1 − η²/r³.

At the minima r = 1, and the second derivative equals 1 − η². The mass m* is defined by ħ²/m* = d²E/dq². Because E = E_X + E₀W and q = k₀κ,

ħ²/m* = (E₀/k₀²)(1 − η²) = (ħ²/m_l)(1 − η²).

Therefore

m* = m_l/(1 − η²),

which is statement (c).

It remains to show that this is a principal mass of the valley. A rotation by 180° about z belongs to the point group of the diamond structure. It preserves ε_xx, ε_yy, ε_zz and ε_xy, so the strained lower band satisfies E(k_x, k_y, q) = E(−k_x, −k_y, q). At the minimum the two levels are separated by 2rE₀ = 2E₀. The lower level is therefore nondegenerate within the model and smooth in the wavevector. Its first derivatives with respect to k_x and k_y vanish at k_x = k_y = 0, and so do the mixed derivatives ∂²E/∂q∂k_x and ∂²E/∂q∂k_y. With P6, the point found along the axis is a minimum in all three directions, and z is a principal axis of its mass tensor.

7. The mass from band mixing, and the limit η = 1

The mass can also be found from the states at the minimum, which shows where its increase comes from. At κ = κ* the matrix part of the reduced Hamiltonian is κ*σ_z + ησ_x. Since κ*² + η² = 1, an angle θ exists with

cos θ = κ*,  sin θ = η.

The matrix is then cos θ σ_z + sin θ σ_x. Its eigenvectors are

upper level: (cos(θ/2), sin(θ/2)), eigenvalue +1,
lower level: (−sin(θ/2), cos(θ/2)), eigenvalue −1.

Move away from the minimum by a small wavevector p. The Hamiltonian changes by

δH = (ħ²q_min/m_l + ħ²k₀σ_z/m_l)p + ħ²p²/(2m_l).

The part proportional to p couples the two levels through σ_z. Its matrix element between the eigenvectors is

⟨upper|σ_z|lower⟩ = −2 sin(θ/2) cos(θ/2) = −sin θ = −η.

The unit matrix has no element between orthogonal states. Second-order perturbation theory, with the level separation 2E₀, gives the energy to order p²:

δE = ħ²p²/(2m_l) − (ħ²k₀ηp/m_l)²/(2E₀).

Inserting E₀ = ħ²k₀²/m_l in the last term yields

δE = ħ²p²(1 − η²)/(2m_l).

The term linear in p vanishes, since ⟨lower|σ_z|lower⟩ = −cos θ = −κ* cancels the contribution of q_min = k₀κ*. The result is again m* = m_l/(1 − η²). The upper level repels the lower one in proportion to p², and this repulsion reduces the curvature.

The limit of the result follows from the same band function. At η = 1 the two minima merge at X. There the expansion in κ reads

W₋ = κ²/2 − √(1 + κ²) = −1 + κ⁴/8 + …,

so the quadratic term is absent and the mass diverges. For η > 1 the equation r = 1 has no real solution. The derivative κ(1 − 1/r) then vanishes at κ = 0 alone, because r ≥ η > 1, and the second derivative there is 1 − 1/η > 0. The single minimum is at X, with mass m_lη/(η − 1). The condition η < 1 is thus the condition for two separate valleys.

8. Strain produced by stress along [110]

Let a uniaxial stress Σ act along the unit vector n = (1, 1, 0)/√2, with Σ positive in tension. The stress tensor is σ_ij = Σn_in_j, so

σ_xx = σ_yy = σ_xy = Σ/2,  σ_zz = σ_yz = σ_zx = 0.

Hooke's law for a cubic crystal gives, for the normal components in the plane,

σ_xx = C₁₁ε_xx + C₁₂(ε_yy + ε_zz),
σ_yy = C₁₁ε_yy + C₁₂(ε_xx + ε_zz).

Their difference is 0 = (C₁₁ − C₁₂)(ε_xx − ε_yy). The compiled values for silicon are C₁₁ = 165.64 GPa and C₁₂ = 63.94 GPa (Oses 2018), which are unequal, so ε_xx = ε_yy. The shear components obey σ_ij = 2C₄₄ε_ij for i ≠ j. The factor 2 converts the tensor component to the engineering shear strain. Hence ε_yz = ε_zx = 0, as P3 requires, and

ε_xy = σ_xy/(2C₄₄) = Σ/(4C₄₄).

The coupling and the lowering of the minimum become

|D| = |Ξ_sΣ|/(4C₄₄),
ΔE = Ξ_s²Σ²m_l/(32C₄₄²ħ²k₀²).

The lowering is quadratic in the stress. Tension and compression of equal magnitude give the same η, and therefore the same displacement of the minimum, the same ΔE and the same mass.

9. Numerical illustration: a silicon nanowire under [110] stress

Consider a silicon nanowire with its axis along [110] and a uniform uniaxial stress of 1 GPa along this axis. The wire is treated as stressed bulk silicon, and confinement energies are left out. The valleys considered are the two on the [001] axis, which is perpendicular to the wire.

The shear modulus is C₄₄ = 79.51 GPa (compiled value, Oses 2018; temperature not stated). The band parameters are assumed: Ξ_s = 14 eV, k₀ = 1.7 nm⁻¹ and m_l = 0.92 m_e, where m_e is the free-electron mass. The energies, positions and masses below are therefore results of this model.

The steps are as follows.

Shear strain: ε_xy = Σ/(4C₄₄) = 0.314 %.

Band coupling: |D| = Ξ_sε_xy = 44.0 meV.

Energy scale: E₀ = ħ²k₀²/m_l = 239 meV.

Coupling ratio: η = |D|/E₀ = 0.184. It is less than 1, so there are two separate minima.

Distance of each minimum from X: k₀√(1 − η²) = 1.671 nm⁻¹, compared with 1.7 nm⁻¹ without shear.

Lowering of the minimum at fixed E_X: ΔE = η²E₀/2 = 4.05 meV.

Longitudinal mass: m* = m_l/(1 − η²) = 0.952 m_e, an increase of 3.50 % over the assumed unstrained value.

In this model the stress thus brings both [001] valleys closer to X, lowers them by 4.05 meV through the shear coupling, and makes the electron heavier for motion along [001], across the wire.